\section*{Margin comments on the Feynman--Kac formula and the sum over closed paths}

\paragraph{1. What is assumed.}
One particle of mass $m$ moves on the real line, with
\begin{equation}
H=K+V(x),\qquad K=\frac{p^2}{2m},\qquad \beta=\frac{1}{k_BT}>0 .
\end{equation}
Two premises are used.
\begin{itemize}
\item[(A)] $V$ is real, continuous on the whole line and bounded below, $V\ge V_{\min}$.
\item[(B)] $\int e^{-\beta V(x)}\,dx$ is finite at the temperature considered.
\end{itemize}
Premise (A) holds throughout; (B) is named where it is needed. Under (A), Kato's theorem makes $H$ essentially self-adjoint on smooth functions of compact support, so $G=e^{-\beta H}$ is a well-defined bounded operator on $L^2$. The unnormalised density matrix $\rho(x,x';\beta)=\langle x|e^{-\beta H}|x'\rangle$ is a function that satisfies
\begin{equation}\label{eq:kernel}
(G\psi)(x)=\int\rho(x,x';\beta)\,\psi(x')\,dx' .
\end{equation}
This fixes $\rho$ up to a set of measure zero, and the diagonal $x=x'$ is such a set. We therefore look for a continuous kernel, which is unique if it exists. We abbreviate
\begin{equation}
t=\beta\hbar,\qquad D=\frac{\hbar}{2m},\qquad
\Lambda=\sqrt{4\pi Dt}=\sqrt{\frac{2\pi\beta\hbar^2}{m}} .
\end{equation}
Imaginary time $\tau$ runs from $0$ to $t$, and position integrals without limits run over the whole line.

\paragraph{2. Where the diffusion constant comes from.}
On a plane wave of wave number $k$, the operator $e^{-\tau K/\hbar}$ multiplies by $e^{-Dk^2\tau}$. Completing the square in the Fourier integral gives its kernel,
\begin{equation}\label{eq:gauss}
g_\tau(x-x')=\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,e^{ik(x-x')-Dk^2\tau}
=\frac{e^{-(x-x')^2/4D\tau}}{\sqrt{4\pi D\tau}} .
\end{equation}
This is a normalised Gaussian of variance $2D\tau=\hbar\tau/m$. It obeys $\partial_\tau g=D\,\partial_x^2g$, which is the convention by which $D$ is called the diffusion constant. The Fourier transforms of two such kernels multiply, so
\begin{equation}\label{eq:conv}
\int g_{\tau}(x-y)\,g_{\tau'}(y-x')\,dy=g_{\tau+\tau'}(x-x') .
\end{equation}
At $\tau=t$ we have the free density matrix,
\begin{equation}
\rho_{\rm free}(x,x';\beta)=g_t(x-x')=\Lambda^{-1}e^{-\pi(x-x')^2/\Lambda^2} .
\end{equation}

\paragraph{3. What the Trotter product supplies.}
The operators $K$ and $V$ are self-adjoint and bounded below, and their sum is essentially self-adjoint on their common domain. Trotter's theorem, in its symmetric form, then states that
\begin{equation}\label{eq:trotter}
G_N=\left(e^{-\beta V/2N}e^{-\beta K/N}e^{-\beta V/2N}\right)^N,\qquad
\|G_N\psi-G\psi\|\to0
\end{equation}
as $N\to\infty$, for each $\psi$ in $L^2$. Put $\epsilon=t/N$, $x_0=x'$ and $x_N=x$. Each kinetic factor is an integration against $g_\epsilon$, and each potential factor is a multiplication. The kernel of $G_N$ is therefore
\begin{equation}\label{eq:rhoN}
\rho_N(x,x')=\int dx_1\cdots dx_{N-1}\,
\prod_{j=1}^{N}g_\epsilon(x_j-x_{j-1})\;e^{-Y_N},
\end{equation}
\begin{equation}\label{eq:YN}
Y_N=\frac{\epsilon}{\hbar}\left[\frac{V(x_0)}{2}+\sum_{j=1}^{N-1}V(x_j)+\frac{V(x_N)}{2}\right].
\end{equation}
Each interior point collects two half factors, and each end point one. Equation \eqref{eq:trotter} concerns vectors in $L^2$; convergence of $\rho_N$ at given end points is a separate statement, proved in comment 6.

\paragraph{4. Why the free kernel factors out.}
By repeated use of \eqref{eq:conv}, the product of Gaussians in \eqref{eq:rhoN} integrates to $g_t(x-x')$. Hence
\begin{equation}
P_N=\frac{1}{g_t(x-x')}\prod_{j=1}^{N}g_\epsilon(x_j-x_{j-1})
\end{equation}
is a probability density for the interior points. To separate the end points, measure each position from the straight line that joins them:
\begin{equation}
x_j=x'+\frac{j}{N}(x-x')+b_j,\qquad b_0=b_N=0 .
\end{equation}
The Jacobian is one. The increments of $b$ add up to zero, so the cross term drops out of the sum of squares:
\begin{equation}
\sum_{j=1}^{N}(x_j-x_{j-1})^2=\frac{(x-x')^2}{N}+\sum_{j=1}^{N}(b_j-b_{j-1})^2 .
\end{equation}
Divided by $4D\epsilon$, the first term is $(x-x')^2/4Dt$ and cancels the exponent of $g_t$. What remains is
\begin{equation}\label{eq:PN}
P_N\propto\exp\left(-\frac{1}{4D\epsilon}\sum_{j,l=1}^{N-1}b_jA_{jl}b_l\right),
\end{equation}
where $A$ has $2$ on its diagonal, $-1$ next to it and zeros elsewhere. The distribution of the $b_j$ depends on neither the end points nor the potential.

\paragraph{5. Why one random path serves for all $N$.}
The Gaussian \eqref{eq:PN} has zero mean and covariance matrix $2D\epsilon A^{-1}$, with
\begin{equation}
(A^{-1})_{jl}=\min(j,l)-\frac{jl}{N} .
\end{equation}
To verify this, regard the right side as a function of $j$. It vanishes at $j=0$ and $j=N$, it is linear on either side of $j=l$, and its slope drops by one there. Since $A$ takes minus the second difference, it turns this function into $\delta_{jl}$. At the times $\tau=j\epsilon$ and $\tau'=l\epsilon$ the covariance is thus
\begin{equation}\label{eq:cov}
C(\tau,\tau')=2D\left[\min(\tau,\tau')-\frac{\tau\tau'}{t}\right],
\end{equation}
in which $N$ no longer appears.

Let $w(\tau)$ be Brownian motion starting at zero, with covariance $2D\min(\tau,\tau')$. By Wiener's theorem its paths are continuous with probability one. Define the Brownian bridge
\begin{equation}
b(\tau)=w(\tau)-\frac{\tau}{t}\,w(t) .
\end{equation}
It is Gaussian, continuous and zero at both ends. In its covariance the two cross terms each give $-2D\tau\tau'/t$ and the last term gives $+2D\tau\tau'/t$, which reproduces \eqref{eq:cov}. A Gaussian distribution is fixed by its mean and covariance, so for each $N$ the values $b(j\epsilon)$ have the density $P_N$. Writing $\mathrm{E}$ for the average over this one bridge, we obtain
\begin{equation}\label{eq:rhoNE}
\rho_N(x,x')=\rho_{\rm free}(x,x';\beta)\,\mathrm{E}\left[e^{-Y_N}\right],
\end{equation}
with $Y_N$ evaluated at the points $x_j=x(j\epsilon)$ of the path
\begin{equation}\label{eq:path}
x(\tau)=x'+\frac{\tau}{t}(x-x')+b(\tau) .
\end{equation}

\paragraph{6. Why the limit may be taken under the average.}
Along a continuous path, $V(x(\tau))$ is continuous by (A). Expression \eqref{eq:YN} is its trapezoidal sum, so $Y_N$ tends to $\hbar^{-1}\int_0^tV(x(\tau))\,d\tau$. Moreover $0<e^{-Y_N}\le e^{-\beta V_{\min}}$ for all $N$ and all paths. The dominated convergence theorem then shows that \eqref{eq:rhoNE} converges, at each pair of end points, to
\begin{equation}\label{eq:FK}
\boxed{\;\rho(x,x';\beta)=\rho_{\rm free}(x,x';\beta)\;
\mathrm{E}\left[\exp\left(-\frac{1}{\hbar}\int_0^{\beta\hbar}V(x(\tau))\,d\tau\right)\right]\;}
\end{equation}
It remains to identify this limit as the kernel of $G$. The functions $\rho_N$ and their limit are bounded by $e^{-\beta V_{\min}}\rho_{\rm free}$. For $\psi$ in $L^2$, the product $\rho_{\rm free}|\psi|$ is integrable over $x'$ by the Cauchy--Schwarz inequality. A second use of dominated convergence gives $(G_N\psi)(x)\to\int\rho\,\psi\,dx'$ at each $x$. By \eqref{eq:trotter}, a subsequence of $G_N\psi$ converges almost everywhere to $G\psi$. The two limits must agree, so \eqref{eq:kernel} holds. Equation \eqref{eq:FK} is the Feynman--Kac formula, valid under (A).

\paragraph{7. Three properties to read off.}
The kernel is \emph{symmetric}. The covariance \eqref{eq:cov} is unchanged when both times are replaced by $t$ minus themselves, and this reversal exchanges the end points of \eqref{eq:path}.

The kernel is \emph{continuous}. For a fixed bridge, converging end points give uniformly converging paths, and $V$ is uniformly continuous on a bounded closed interval. The exponent therefore converges, and dominated convergence carries the limit through the average.

The kernel is \emph{strictly positive}. A continuous path stays in a bounded interval, on which $V$ is bounded. Its weight in \eqref{eq:FK} is thus greater than zero, and a random variable that is positive with probability one has a positive mean:
\begin{equation}\label{eq:positive}
0<\rho(x,x';\beta)\le e^{-\beta V_{\min}}\rho_{\rm free}(x,x';\beta) .
\end{equation}

\paragraph{8. Why the trace is the integral of the diagonal.}
The operator identity $e^{-\beta H}=e^{-\beta H/2}e^{-\beta H/2}$ gives
\begin{equation}\label{eq:semi}
\rho(x,x';\beta)=\int\rho(x,y;\beta/2)\,\rho(y,x';\beta/2)\,dy
\end{equation}
for almost all pairs $x,x'$. Both sides are continuous, the right side by the Gaussian bound \eqref{eq:positive} and dominated convergence. Hence \eqref{eq:semi} holds on the diagonal as well. The trace $Z=\mathrm{Tr}\,e^{-\beta H}$ is the squared Hilbert--Schmidt norm of $e^{-\beta H/2}$, which is the integral of its squared kernel. With symmetry and \eqref{eq:semi},
\begin{equation}
Z=\iint\rho(x,y;\beta/2)^2\,dy\,dx=\int\rho(x,x;\beta)\,dx ,
\end{equation}
whether the value is finite or infinite. For $x'=x$ the path \eqref{eq:path} closes, and the free kernel equals $1/\Lambda$. Therefore
\begin{equation}\label{eq:Z}
\boxed{\;Z=\frac{1}{\Lambda}\int dx\;
\mathrm{E}\left[\exp\left(-\frac{1}{\hbar}\int_0^{\beta\hbar}V(x+b(\tau))\,d\tau\right)\right]\;}
\end{equation}
The average sums over the shapes of closed paths, and the integral over their starting points.

\paragraph{9. What the action notation means.}
Setting $x_0=x_N$ in \eqref{eq:rhoN} and integrating over this point gives
\begin{equation}\label{eq:ZN}
Z_N=\left(\frac{m}{2\pi\hbar\epsilon}\right)^{N/2}\int dx_1\cdots dx_N\,e^{-S_N/\hbar},
\end{equation}
\begin{equation}
S_N=\sum_{j=1}^{N}\left[\frac{m(x_j-x_{j-1})^2}{2\epsilon}+\epsilon V(x_j)\right].
\end{equation}
This is the discrete form of the Euclidean action $S=\int_0^t(m\dot x^2/2+V)\,d\tau$. The kinetic part of $S_N/\hbar$ is the quadratic form in \eqref{eq:PN}, whose mean over bridges is
\begin{equation}
\frac{\mathrm{Tr}\,(A\cdot2D\epsilon A^{-1})}{4D\epsilon}=\frac{N-1}{2} .
\end{equation}
This mean diverges with $N$. We accordingly define the symbol $\oint\mathcal{D}x\,e^{-S/\hbar}$ as the limit of the whole expression \eqref{eq:ZN}, with the prefactor and the kinetic term kept together.

\paragraph{10. When the sum over closed paths is finite.}
The exponential is convex, so by Jensen's inequality the exponential of an average along the path is at most the average of the exponential:
\begin{equation}\label{eq:jensen}
e^{-Y_N}\le\frac1N\sum_{j=1}^{N}e^{-\beta V(x+b(j\epsilon))} .
\end{equation}
Integrate over $x$ before averaging over bridges, as Tonelli's theorem permits for positive integrands. In each term the shift $b(j\epsilon)$ disappears on changing the variable. The same argument applies with a time integral in place of the sum, and so
\begin{equation}\label{eq:upper}
Z_N\le Z_{\rm cl},\qquad Z\le Z_{\rm cl},\qquad
Z_{\rm cl}=\frac1\Lambda\int e^{-\beta V(x)}\,dx=Z_1 .
\end{equation}
Under (B), $Z$ is thus finite. Then $G$ is compact, $H$ has a complete set of eigenfunctions with a lowest eigenvalue $E_0$, and $Z=\sum_ne^{-\beta E_n}$.

Premise (B) also gives $Z_N\to Z$. The right side of \eqref{eq:jensen} converges path by path to $t^{-1}\int_0^te^{-\beta V(x+b(\tau))}\,d\tau$. Integrated over $x$ and averaged, both it and its limit have the same finite value $\Lambda Z_{\rm cl}$. These are the conditions of the generalised dominated convergence theorem, which carries the limit of $e^{-Y_N}$ through both integrations. Hence $Z=\oint\mathcal{D}x\,e^{-S/\hbar}$ under (A) and (B).

\paragraph{11. A bound from the other side.}
Let $\bar b=t^{-1}\int_0^tb(\tau)\,d\tau$. For each bridge, replace $x$ in \eqref{eq:Z} by the centroid $q=x+\bar b$, so that the path is $q+u(\tau)$ with $u=b-\bar b$. With $s=\tau/t$, integration of \eqref{eq:cov} gives
\begin{equation}
\mathrm{E}[b(\tau)^2]=2Dt\,s(1-s),\quad
\mathrm{E}[b(\tau)\bar b]=Dt\,s(1-s),\quad
\mathrm{E}[\bar b^2]=\frac{Dt}{6} .
\end{equation}
In the variance of $u(\tau)$ the terms in $s$ cancel. At each time $u$ is therefore a Gaussian variable of zero mean and variance
\begin{equation}\label{eq:sigma}
\sigma^2=\frac{Dt}{6}=\frac{\beta\hbar^2}{12m} .
\end{equation}
Now apply Jensen's inequality to the average over bridges at fixed $q$, in the form $\mathrm{E}[e^{-Y}]\ge e^{-\mathrm{E}[Y]}$:
\begin{equation}\label{eq:lower}
Z\ge Z_\sigma=\frac1\Lambda\int e^{-\beta V_\sigma(q)}\,dq,\qquad
V_\sigma(q)=\int\frac{e^{-u^2/2\sigma^2}}{\sqrt{2\pi\sigma^2}}\,V(q+u)\,du .
\end{equation}
Consequently $Z$ is infinite whenever $V_\sigma$ tends to a finite constant in either direction.

\paragraph{12. Why the ground state has no node and no partner.}
Assume that the bottom $E_0$ of the spectrum is an eigenvalue, as it is under (B). By the spectral theorem, $\mu=e^{-\beta E_0}$ is the maximum of $\langle f,Gf\rangle$ over normalised $f$, and a ground state $\psi$ attains it. Since $H$ is real, the ground states have a real basis. Split a real $\psi$ into its positive and negative parts, $\psi=\psi_+-\psi_-$, so that $|\psi|=\psi_++\psi_-$ has the same norm. Expanding and using the symmetry of the kernel,
\begin{equation}
\langle|\psi|,G|\psi|\rangle-\langle\psi,G\psi\rangle
=4\iint\psi_+(x)\,\rho(x,x';\beta)\,\psi_-(x')\,dx\,dx' .
\end{equation}
The left side cannot be positive, because $\psi$ attains the maximum. By \eqref{eq:positive} the right side is positive unless $\psi_+$ or $\psi_-$ vanishes almost everywhere. We may thus choose $\psi\ge0$. Isolated zeros are excluded by the eigenvalue equation,
\begin{equation}
\psi(x)=\frac1\mu\int\rho(x,x';\beta)\,\psi(x')\,dx'>0\quad\text{for each }x .
\end{equation}
A degenerate level would contain two orthogonal real ground states. Each could be chosen strictly positive, and their overlap would then be positive, a contradiction. The ground state is nodeless and nondegenerate.

\paragraph{13. The converse, which needs no finite trace.}
Suppose that $\phi>0$ is a square-integrable eigenfunction of $H$, with $G\phi=\nu\phi$. For any $f$, the inequality of arithmetic and geometric means gives
\begin{equation}
2|f(x)||f(x')|\le|f(x)|^2\frac{\phi(x')}{\phi(x)}+|f(x')|^2\frac{\phi(x)}{\phi(x')} .
\end{equation}
Multiply by the positive kernel and integrate over both variables. By $G\phi=\nu\phi$ and symmetry, each term on the right gives $\nu\|f\|^2$, so $\langle f,Gf\rangle\le\nu\|f\|^2$. Thus $\nu$ is the top of the spectrum of $G$. Under (A) alone, a positive square-integrable eigenfunction is the ground state, and comment 12 makes it unique.

\paragraph{14. Illustration: a hydrogen atom above graphite.}
A hydrogen atom of mass 1.008 amu, supplied by a process plasma, is physisorbed on the basal plane of a graphite film at 50 K. We model the film as rigid and laterally uniform, and treat the motion along the outward normal $x$ in the Morse well
\begin{equation}
V_M(x)=U\left(e^{-2ax}-2e^{-ax}\right).
\end{equation}
The depth $U$ = 40 meV and the inverse range $a$ = 1.0 \AA$^{-1}$ are assumed, and all results below belong to this model. Premise (A) holds with $V_{\min}=-U$. Define $\lambda=\sqrt{2mU}/\hbar a$ and
\begin{equation}
\phi(x)=\exp\left[-\left(\lambda-\tfrac12\right)ax-\lambda e^{-ax}\right].
\end{equation}
Two differentiations give
\begin{equation}
\frac{\phi''}{\phi}=a^2\left[\left(\lambda-\tfrac12\right)^2+\lambda^2\left(e^{-2ax}-2e^{-ax}\right)\right].
\end{equation}
Since $\hbar^2a^2\lambda^2/2m=U$, the function $\phi$ solves the Schr\"odinger equation with energy
\begin{equation}
E_M=-U\left(1-\frac{1}{2\lambda}\right)^2 .
\end{equation}
Here $\lambda$ = 4.39 exceeds $1/2$, so $\phi$ is square-integrable. Being positive, it is the unique ground state by comment 13, with $E_M=-31.41$ meV.

The Gaussian average of $e^{\kappa u}$ is $e^{\kappa^2\sigma^2/2}$, so smoothing multiplies each exponential in $V_M$ by a constant. The smoothed well still tends to zero as $x\to\infty$, and \eqref{eq:lower} shows that the open Morse well has an infinite $Z$. We confine the atom by a wall at an assumed distance $L$ = 6 \AA\ from the minimum:
\begin{equation}
V(x)=V_M(x)+Ue^{2a(x-L)} .
\end{equation}
This potential satisfies (A) and (B), and its smoothed form is
\begin{equation}
V_\sigma(q)=U\left[e^{2a^2\sigma^2}\left(e^{-2aq}+e^{2a(q-L)}\right)-2e^{a^2\sigma^2/2}e^{-aq}\right].
\end{equation}
The thermal wavelength is $\Lambda$ = 2.46 \AA, and the spread of a free closed path about its centroid is $\sigma$ = 0.283 \AA. Quadrature of \eqref{eq:lower} and \eqref{eq:upper} places $Z$ between $Z_\sigma$ = 1392 and $Z_{\rm cl}$ = 2716.

To evaluate \eqref{eq:ZN}, replace each integral by a sum over grid points $\xi_i$ of spacing $h$ = 0.16 \AA, from $-1.6$ \AA\ to 7.84 \AA. The sum over closed paths becomes the trace of a matrix power,
\begin{equation}
Z_N=\mathrm{Tr}\,M^N,\qquad
M_{ij}=h\,g_\epsilon(\xi_i-\xi_j)\,e^{-\beta[V(\xi_i)+V(\xi_j)]/2N} .
\end{equation}
With $F_N=-k_BT\ln Z_N$, the values are:
\begin{center}
\begin{tabular}{rrr}
$N$ & $Z_N$ & $F_N$ (meV)\\ \hline
1 & 2716 & $-34.07$\\
2 & 1969 & $-32.68$\\
4 & 1670 & $-31.97$\\
8 & 1569 & $-31.70$\\
16 & 1540 & $-31.62$\\
32 & 1532 & $-31.60$
\end{tabular}
\end{center}
For the spectral sum, diagonalise $H$ on the same grid, with $V$ diagonal and the kinetic energy restricted to $|k|\le\pi/h$. The Fourier integral of $\hbar^2k^2/2m$ over this interval gives
\begin{equation}
K_{ii}=\frac{\hbar^2}{2mh^2}\,\frac{\pi^2}{3},\qquad
K_{ij}=\frac{\hbar^2}{2mh^2}\,\frac{2(-1)^{i-j}}{(i-j)^2}\quad(i\ne j).
\end{equation}
The lowest eigenvalue is $E_0=-31.41$ meV, and $\sum_ne^{-\beta E_n}$ = 1529, which lies between the two bounds. The closed-path sum with $N=32$ exceeds it by 0.17 percent. The nodeless ground state carries the fraction $e^{-\beta E_0}/Z$ = 0.958 of the population. The spread of the closed paths raises the free energy of the model above its classical value by $k_BT\ln(Z_{\rm cl}/Z)$ = 2.47 meV, within the upper limit $k_BT\ln(Z_{\rm cl}/Z_\sigma)$ = 2.88 meV set by \eqref{eq:lower}.